**Ingalls valence field gradient of high-spin Fe²⁺ and the fit of the axial splitting D**

For an orbital singlet lying \(D\) below a doublet, with no spin-orbit coupling and fast orbital jumps, \(V_{zz}=\pm\tfrac47uF\) with \(F=(1-x)/(1+2x)\), \(x=e^{-D/kT}\), \(u=e\,r_3/4\pi\varepsilon_0\) and \(r_3\) an effective \(\langle r^{-3}\rangle\); the sign is + for tetragonal \(xy\) and − for trigonal \(z^2\). If the lattice gradient is axial about the same axis as the valence gradient, the ⁵⁷Fe splitting is \(|\pm AF+L|\), with the same choice of sign, \(A=\tfrac27eQu\) and \(L\) the lattice term. Inverting \(F\) gives \(D=kT\ln[(1+2F)/(1-F)]\). The program asserts the orbital gradients against angular quadrature and finite differences of the potential, and asserts \(F\), its inversion, its slope and the most sensitive temperature against thermal averages over the 25 quintet states projected from all 210 determinants of d⁶. It also asserts the high- and low-temperature series, the second-order reductions \(1-9\lambda^2/D^2\) and \(1-6\lambda^2/D^2\) by spin-orbit coupling \(\lambda\), the trigonal doublet-to-singlet ratio of field gradients \(-\tfrac12+\tfrac23D/10Dq\) to first order in \(e_g\) mixing, and the \(I=3/2\) splitting. For jumps at rate \(w\) among the real orbitals, with the final orbital drawn from the thermal populations, it asserts lines at \(\pm AF/2\) with half-width \(A^2(1-F^2)/4w\) (frequency units) in the fast limit and at \(\pm A/2\) in the slow limit. With model values \(D=500\) cm⁻¹ and \(A=3.805\) mm/s, splittings rounded to 0.01 mm/s return \(D=501\pm2\) cm⁻¹. Ignoring \(L=-0.30\) mm/s gives 476 cm⁻¹, and ignoring \(\lambda=-100\) cm⁻¹ gives 644 cm⁻¹.

## Check in Python

```python
# Ingalls valence field gradient of high-spin Fe2+ (3d6, 5D), octahedral plus axial field.
# Result under test: with an orbital singlet D below a doublet, no spin-orbit coupling and
# fast orbital relaxation, V_zz = +-(4/7) u F, F=(1-x)/(1+2x), x=exp(-D/kT),
# u = e r3/(4 pi eps0); + tetragonal (xy), - trigonal (z2 along [111]).
# 57Fe (I=3/2) splitting |+-A F + L| for a lattice gradient axial about the same axis,
# A = eQ(4/7)u/2; inversion D = kT ln[(1+2F)/(1-F)].
# Symbols: r3 effective <r^-3>; Dq10 cubic splitting; B axial coefficient of P2, D=3|B|/7;
# lam spin-orbit constant of 5D; w orbital jump rate; L lattice term. Energies in cm^-1.
import numpy as np, sympy as sp
from itertools import combinations
from scipy import constants as C
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.linalg import block_diag

kB = C.k/(C.h*C.c*100)
def F_formula(D, T):
    x = np.exp(-D/(kB*T)); return (1-x)/(1+2*x)

# real d orbitals psi = sqrt(15/8pi) n.M.n, order xy, xz, yz, x2-y2, z2
M = np.zeros((5, 3, 3))
for a, (i, j) in enumerate([(0, 1), (0, 2), (1, 2)]):
    M[a, i, j] = M[a, j, i] = 1/np.sqrt(2)
M[3] = np.diag([1, -1, 0])/np.sqrt(2); M[4] = np.diag([-1, -1, 2])/np.sqrt(6)
ct, wt = np.polynomial.legendre.leggauss(24)
ph = (np.arange(24)+0.37)*2*np.pi/24
st = np.sqrt(1-ct**2)
n = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 24)])
wa = np.repeat(wt, 24)*2*np.pi/24
psi = np.sqrt(15/(8*np.pi))*np.einsum('aij,ip,jp->ap', M, n, n)
mat = lambda f: np.einsum('ap,p,bp->ab', psi, wa*f, psi)
assert np.allclose(mat(np.ones_like(wa)), np.eye(5), atol=1e-12)
Q1 = np.array([[mat(3*n[i]*n[j]-(i == j)) for j in range(3)] for i in range(3)])
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k] = 1; eps[i, k, j] = -1
l1 = np.array([[[-1j*np.trace(M[a]@(eps[k]@M[b]-M[b]@eps[k])) for b in range(5)]
                for a in range(5)] for k in range(3)])
assert np.allclose(l1[0]@l1[1]-l1[1]@l1[0], 1j*l1[2])
for i in range(3):
    for j in range(3):   # quadrature against operator equivalent
        eq = -(2/21)*(1.5*(l1[i]@l1[j]+l1[j]@l1[i])-6*(i == j)*np.eye(5))
        assert np.allclose(Q1[i, j], eq, atol=1e-12)
assert np.allclose(-np.diag(Q1[2, 2]), np.array([4, -2, -2, 4, -4])/7)
assert np.allclose(np.einsum('ijaa->ij', Q1[:, :, :3, :3]), 0, atol=1e-12)
assert np.allclose(np.einsum('ijaa->ij', Q1), 0, atol=1e-12)

# gradient from second differences of the potential; radial r^2 exp(-r), <r^-3> = 1/15
def second_difference(a, axis, h):
    xg, wg = np.polynomial.legendre.leggauss(40); tot = 0.0
    for lo, hi in [(0, h), (h, 1), (1, 35)]:
        r = lo+(hi-lo)*(xg+1)/2; wr = wg*(hi-lo)/2
        rad = wr*r**6*np.exp(-2*r)*2**7/720
        R = r[:, None]; c = n[axis][None, :]
        ker = 1/np.sqrt(R*R+h*h-2*R*h*c)+1/np.sqrt(R*R+h*h+2*R*h*c)-2/R
        tot -= rad@ker@(wa*psi[a]**2)/h**2
    return tot
for a, axis, val in [(0, 2, 4/7), (0, 0, -2/7), (1, 2, -2/7), (4, 2, -4/7)]:
    fd = (4*second_difference(a, axis, 0.02)-second_difference(a, axis, 0.04))/3
    assert abs(fd/(val/15)-1) < 3e-4   # residual O(h^4)

# all 210 determinants of d6, projection on S=2
dets = [sum(1 << p for p in c) for c in combinations(range(10), 6)]
idx = {d: i for i, d in enumerate(dets)}; ent = []
par = lambda d, p: (-1)**bin(d & ((1 << p)-1)).count('1')
for d in dets:
    for q in range(10):
        if d >> q & 1:
            e = d ^ (1 << q)
            for p in range(10):
                if not e >> p & 1:
                    ent.append((idx[e | 1 << p], idx[d], p, q, par(d, q)*par(e, p)))
ent = np.array(ent)
def onebody(h):
    O = np.zeros((210, 210), complex)
    np.add.at(O, (ent[:, 0], ent[:, 1]), ent[:, 4]*h[ent[:, 2], ent[:, 3]]); return O
s1 = 0.5*np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
Sf = [onebody(np.kron(np.eye(5), s)) for s in s1]
ev, U = np.linalg.eigh(sum(S@S for S in Sf)); P = U[:, abs(ev-6) < 1e-8]
assert P.shape[1] == 25
proj = lambda O: P.conj().T@O@P
orb = lambda h: proj(onebody(np.kron(h, np.eye(2))))
Lq = [orb(l) for l in l1]; Sq = [proj(S) for S in Sf]
Lf = [onebody(np.kron(l, np.eye(2))) for l in l1]
assert np.allclose(proj(sum(L@L for L in Lf)), 6*np.eye(25))
so = proj(onebody(sum(np.kron(l1[k], s1[k]) for k in range(3))))   # sum of l.s
assert np.allclose(so, -0.25*sum(Lq[k]@Sq[k] for k in range(3)), atol=1e-12)
QN = np.array([[orb(Q1[i, j]) for j in range(3)] for i in range(3)])
cub = mat(sum((35*n[i]**4-30*n[i]**2+3)/4 for i in range(3)))       # six ligands, P4
ec = np.linalg.eigvalsh(cub)
assert np.ptp(ec[:3]) < 1e-12 and np.ptp(ec[3:]) < 1e-12
cub /= ec[4]-ec[0]; cubN = orb(cub)
zax = np.array([0., 0, 1]); tri = np.ones(3)/np.sqrt(3)
along = lambda Qm, u: np.einsum('i,j,ijab->ab', u, u, Qm)
ham = lambda B, u, Dq10, lam=0.0: Dq10*cubN+B*along(QN, u)/2-4*lam*so
def efg(H, T=None, sel=None):   # tensor in units of u
    E, V = np.linalg.eigh(H)
    if sel is None: wgt = np.exp(-(E-E[0])/(kB*T))
    else: wgt = np.zeros(25); wgt[sel] = 1
    rho = (V*(wgt/wgt.sum()))@V.conj().T
    return -np.einsum('ijab,ba->ij', QN, rho).real

D, Dq10, lam, Llat, w = 500.0, 1.0e4, -100.0, -0.30, 1e12
H0 = ham(7*D/3, zax, Dq10); E0 = np.linalg.eigvalsh(H0)
assert np.allclose(E0, np.repeat(np.linalg.eigvalsh(Dq10*cub+7*D/6*Q1[2, 2]), 5), atol=1e-7)
assert abs(E0[5]-E0[0]-D) < 1e-7
Ts = np.array([5., 80, 150, 200, 250, 300, 350, 400])
for T in Ts:
    for Dd in (D, -D, 120.0):
        if Dd < 0 and T < 10: target = -0.5
        else: target = F_formula(Dd, T)
        V = efg(ham(7*Dd/3, zax, Dq10), T)
        assert np.allclose(V, 4/7*target*np.diag([-.5, -.5, 1]), atol=1e-9)
    V = efg(ham(-7*D/3, tri, 1e4*D), T)   # e_g admixture O(1e-4)
    assert np.allclose(V, -4/7*F_formula(D, T)*(1.5*np.outer(tri, tri)-.5*np.eye(3)), atol=1e-4)
def tri_ratio(Dd, Dq):
    H = ham(-7*Dd/3, tri, Dq)
    return (tri@efg(H, sel=slice(5, 15))@tri)/(tri@efg(H, sel=slice(0, 5))@tri)
assert abs((tri_ratio(1.0, 1e3)+0.5)*1e3/(2/3)-1) < 1e-2
r = 0.005; Hs = ham(7/3, zax, 1e5, -r)   # third order is O(lam/D) relative
assert abs((1-1.75*efg(Hs, sel=[0])[2, 2])/(9*r*r)-1) < 0.03
assert abs((1-1.75*efg(Hs, sel=slice(0, 5))[2, 2])/(6*r*r)-1) < 0.03
y, x = sp.symbols('y x'); Z = 1+2*sp.exp(-y)
Fs = 1-sp.Rational(3, 2)*(-sp.diff(sp.log(Z), y))   # 1-(3/2)*doublet population
assert sp.simplify(sp.series(Fs, y, 0, 3).removeO()-(y/3+y**2/18)) == 0
assert sp.series(Fs.subs(sp.exp(-y), x), x, 0, 2).removeO()-(1-3*x) == 0

# nucleus I=3/2
m = np.array([1.5, .5, -.5, -1.5]); Ip = np.diag(np.sqrt(3.75-m[1:]*(m[1:]+1)), 1)
I = np.array([(Ip+Ip.T)/2, (Ip-Ip.T)/2j, np.diag(m)])
HQ = lambda V: np.einsum('ij,iab,jbc->ac', V, I, I)/6   # per eQ
for eta in (0, 0.4, 1):
    e = np.linalg.eigvalsh(HQ(np.diag([-(1-eta)/2, -(1+eta)/2, 1])))
    assert abs(e[3]-e[0]-0.5*np.sqrt(1+eta**2/3)) < 1e-12
assert abs(HQ(np.diag([-.5, -.5, 1]))[0, 0]-0.25) < 1e-12   # definition of Q at m=I
def jump_modes(Vs, T, rate):   # frequencies in units of A
    p = np.array([1, np.exp(-D/(kB*T)), np.exp(-D/(kB*T))]); p /= p.sum()
    G = block_diag(*[-3.5j*HQ(V) for V in Vs])+np.kron(rate*(np.outer(p, np.ones(3))-np.eye(3)), np.eye(4))
    g = np.linalg.eigvals(G); return g[np.argsort(-g.real)]
Vreal = [-Q1[:, :, a, a] for a in range(3)]
Vcplx = [Vreal[0], (Vreal[1]+Vreal[2])/2, (Vreal[1]+Vreal[2])/2]
for T in (200., 400., 1500.):
    f = F_formula(D, T); g = jump_modes(Vreal, T, 1e3)[:4]; gc = jump_modes(Vcplx, T, 1e3)[:4]
    assert np.allclose(np.sort(g.imag), [-f/2, -f/2, f/2, f/2], atol=1e-5)
    assert np.allclose(np.sort(gc.imag), [-f/2, -f/2, f/2, f/2], atol=1e-5)
    assert np.allclose(-g.real, (1-f*f)/4e3, rtol=5e-3)
    assert (-gc.real).max() < 0.9*(-g.real).min()
    assert np.allclose(abs(jump_modes(Vreal, T, 1e-4).imag), 0.5, atol=1e-5)

# worked example
r3, Qb, Eg = 4.0, 0.16, 14e3
u = C.e/(4*np.pi*C.epsilon_0*C.physical_constants['Bohr radius'][0]**3)*r3
A_eV = 0.5*Qb*1e-28*4/7*u; A = A_eV/Eg*C.c*1e3; wA = A_eV*C.e/C.hbar
Fd = np.array([1.75*efg(H0, T)[2, 2] for T in Ts])
Fso = np.array([1.75*efg(ham(7*D/3, zax, Dq10, lam), T)[2, 2] for T in Ts])
assert Fso[0] < Fd[0]-0.1
invert = lambda F, T: kB*T*np.log((1+2*F)/(1-F))
root = lambda F, T: brentq(lambda d: 1.75*efg(ham(7*d/3, zax, Dq10), T)[2, 2]-F, 1, 2000, xtol=1e-10)
slope = lambda F, T: 3*kB*T/((1+2*F)*(1-F))
assert abs(root(0.6, 300.)-invert(0.6, 300.)) < 1e-5
assert abs((root(0.601, 300.)-root(0.599, 300.))/0.002/slope(0.6, 300.)-1) < 1e-4
yb = brentq(lambda t: 1/t-(1-2*np.exp(-t))/(1+2*np.exp(-t)), 1, 4)
sens = lambda T: -(efg(ham(7*D*1.001/3, zax, Dq10), T)[2, 2]-efg(ham(7*D*0.999/3, zax, Dq10), T)[2, 2])
Tb = minimize_scalar(sens, bounds=(150, 800), method='bounded').x
assert abs(Tb/(D/(kB*yb))-1) < 2e-3
m2 = lambda T, a, d: a*F_formula(d, T)
m3 = lambda T, a, d, c: a*F_formula(d, T)+c
sig = 0.01
def fit(f, dat, p0):
    p, cv = curve_fit(f, Ts, dat, p0, sigma=sig*np.ones(8), absolute_sigma=True)
    return p, np.sqrt(np.diag(cv)), np.sqrt(np.mean((dat-f(Ts, *p))**2))
assert np.allclose(fit(m2, A*Fd, [3, 300])[0], [A, D], rtol=1e-5)
assert np.allclose(fit(m3, A*Fd+Llat, [3.5, 450, 0])[0], [A, D, Llat], rtol=1e-3)
dat = np.round(A*Fd, 2); datL = np.round(A*Fd+Llat, 2); datS = np.round(A*Fso, 2)
p2, e2, q2 = fit(m2, dat, [3, 300]); assert abs(p2[1]-D) < 3*e2[1]
pL, eL, qL = fit(m2, datL, [3, 300]); p3, e3, q3 = fit(m3, datL, [3.5, 450, 0])
assert abs(p3[1]-D) < 3*e3[1] and e3[1] > e2[1]
pS, eS, qS = fit(m2, datS, [3, 300])

print(f"model: D = {D:.0f} cm^-1, 10Dq = {Dq10:.0f} cm^-1, r3 = {r3:.1f} a0^-3")
print(f"model: L = {Llat:.2f} mm/s, w = {w:.0e} s^-1, sigma = {sig:.2f} mm/s")
print(f"rough: Q = {Qb:.2f} b, E_gamma = {Eg/1e3:.0f} keV, lambda = {lam:.0f} cm^-1")
print(f"k = {kB:.6f} cm^-1/K, D/k = {D/kB:.1f} K")
print("7*V_zz/u for xy,xz,yz,x2-y2,z2:", np.round(-7*np.diag(Q1[2, 2]), 6))
print(f"u = {u:.4e} V/m^2, V_zz(T=0) = {4/7*u:.4e} V/m^2")
print(f"A = {A_eV:.4e} eV = {A:.4f} mm/s, A/hbar = {wA:.4e} s^-1")
print("T/K  D/kT  x  F  dEQ  dEQ(with L)  F(with lambda)  dEQ(with lambda)  [mm/s]")
for i, T in enumerate(Ts):
    print(f"{T:4.0f} {D/kB/T:7.3f} {np.exp(-D/kB/T):.4f} {Fd[i]:.4f} {dat[i]:.2f} {datL[i]:.2f} {Fso[i]:.4f} {datS[i]:.2f}")
F2 = dat[5]/dat[0]
print(f"two-point (5 K, 300 K): F = {F2:.4f}, kT = {kB*300:.2f} cm^-1")
print(f"  (1+2F)/(1-F) = {(1+2*F2)/(1-F2):.3f}, D = {invert(F2, 300.):.1f} cm^-1")
print(f"  dD/dF = {slope(F2, 300.):.1f} cm^-1, sigma_D (A known) = {slope(F2, 300.)*sig/dat[0]:.1f} cm^-1")
print(f"best D/kT = {yb:.4f}, best T = {D/kB/yb:.0f} K, F there = {F_formula(D, D/kB/yb):.4f}")
print(f"fit (A,D): A = {p2[0]:.3f} +- {e2[0]:.3f} mm/s, rms = {q2:.4f} mm/s")
print(f"  D = {p2[1]:.1f} +- {e2[1]:.1f} cm^-1 = {p2[1]/kB:.0f} K")
print(f"L ignored: A = {pL[0]:.3f} mm/s, D = {pL[1]:.1f} cm^-1, rms = {qL:.4f} mm/s")
print(f"fit (A,D,L): A = {p3[0]:.2f} +- {e3[0]:.2f}, L = {p3[2]:.2f} +- {e3[2]:.2f} mm/s")
print(f"  D = {p3[1]:.0f} +- {e3[1]:.0f} cm^-1, rms = {q3:.4f} mm/s")
print(f"lambda ignored: A = {pS[0]:.3f} mm/s, D = {pS[1]:.1f} cm^-1, rms = {qS:.4f} mm/s")
print(f"second order: 1-9(lam/D)^2 = {1-9*(lam/D)**2:.3f}, 1-6(lam/D)^2 = {1-6*(lam/D)**2:.3f}")
Ht = ham(-7*D/3, tri, Dq10); Et = np.linalg.eigvalsh(Ht)
print(f"trigonal: doublet/singlet = {tri_ratio(D, Dq10):.4f}, first order = {-0.5+2*D/(3*Dq10):.4f}")
print(f"trigonal: gap = {Et[5]-Et[0]:.1f} cm^-1, F(300 K) = {-1.75*(tri@efg(Ht, 300.)@tri):.4f}")
print(f"  formula F(300 K) at that gap = {F_formula(Et[5]-Et[0], 300.):.4f}")
gw = jump_modes(Vreal, 300., w/wA)[:4]
print(f"300 K: w hbar/A = {w/wA:.0f}, splitting = {A*np.ptp(gw.imag):.4f} mm/s")
print(f"300 K: extra FWHM numeric = {-2*A*gw.real.mean():.3e} mm/s")
print(f"300 K: extra FWHM formula = {A*(1-Fd[5]**2)*wA/(2*w):.3e} mm/s")
print("OK")
```

It prints:

```
model: D = 500 cm^-1, 10Dq = 10000 cm^-1, r3 = 4.0 a0^-3
model: L = -0.30 mm/s, w = 1e+12 s^-1, sigma = 0.01 mm/s
rough: Q = 0.16 b, E_gamma = 14 keV, lambda = -100 cm^-1
k = 0.695035 cm^-1/K, D/k = 719.4 K
7*V_zz/u for xy,xz,yz,x2-y2,z2: [ 4. -2. -2.  4. -4.]
u = 3.8869e+22 V/m^2, V_zz(T=0) = 2.2211e+22 V/m^2
A = 1.7769e-07 eV = 3.8050 mm/s, A/hbar = 2.6996e+08 s^-1
T/K  D/kT  x  F  dEQ  dEQ(with L)  F(with lambda)  dEQ(with lambda)  [mm/s]
   5 143.878 0.0000 1.0000 3.80 3.50 0.7210 2.74
  80   8.992 0.0001 0.9996 3.80 3.50 0.7678 2.92
 150   4.796 0.0083 0.9756 3.71 3.41 0.7736 2.94
 200   3.597 0.0274 0.9221 3.51 3.21 0.7507 2.86
 250   2.878 0.0563 0.8483 3.23 2.93 0.7114 2.71
 300   2.398 0.0909 0.7692 2.93 2.63 0.6637 2.53
 350   2.055 0.1280 0.6942 2.64 2.34 0.6138 2.34
 400   1.798 0.1656 0.6269 2.39 2.09 0.5656 2.15
two-point (5 K, 300 K): F = 0.7711, kT = 208.51 cm^-1
  (1+2F)/(1-F) = 11.103, D = 501.9 cm^-1
  dD/dF = 1074.8 cm^-1, sigma_D (A known) = 2.8 cm^-1
best D/kT = 1.8793, best T = 383 K, F there = 0.6491
fit (A,D): A = 3.801 +- 0.006 mm/s, rms = 0.0019 mm/s
  D = 501.4 +- 1.9 cm^-1 = 721 K
L ignored: A = 3.512 mm/s, D = 476.3 cm^-1, rms = 0.0156 mm/s
fit (A,D,L): A = 3.81 +- 0.07, L = -0.31 +- 0.08 mm/s
  D = 502 +- 6 cm^-1, rms = 0.0018 mm/s
lambda ignored: A = 2.889 mm/s, D = 643.9 cm^-1, rms = 0.0634 mm/s
second order: 1-9(lam/D)^2 = 0.640, 1-6(lam/D)^2 = 0.760
trigonal: doublet/singlet = -0.4659, first order = -0.4667
trigonal: gap = 494.4 cm^-1, F(300 K) = 0.7693
  formula F(300 K) at that gap = 0.7639
300 K: w hbar/A = 3704, splitting = 2.9270 mm/s
300 K: extra FWHM numeric = 2.097e-04 mm/s
300 K: extra FWHM formula = 2.097e-04 mm/s
OK
```
